**Zero Hall coefficient with unequal electron and hole densities**

For electron and hole densities n and p and drift mobilities μe and μh, the weak-field Hall coefficient vanishes at p/n = (μe/μh)², given unit Hall factors and uniform densities. The program asserts this by root searches on a numerically inverted conductivity tensor, and compares the closed formula with that tensor at several field strengths. It also asserts that time integration of the damped motion reaches the force-balance velocity. Energy quadrature, a three-valley mass-tensor calculation and a finite-volume transport solution test the two parts of the electron Hall factor and the effect of incomplete recombination on the mean transverse field; the hole Hall factor is a rough input. For mobilities of 540 and 180 cm²/Vs and 10¹⁴ cm⁻³ net acceptors, the output places the Hall zero at about 445 K with nine holes per electron. An undoped sample at that temperature has equal densities but a Hall coefficient of −8.3×10⁴ cm³/C. With the rough Hall factors used, the required ratio becomes about 12; with reflecting edges, unit Hall factors and a 1 ms lifetime in a 5 mm bar, the width-averaged transverse electrostatic field vanishes at about 5.7. The measured Hall voltage depends on the probes as well: its zero would lie at about 3.4 for a probe that follows the hole Fermi level alone, and at about 9 for an ohmic probe that exchanges both carriers.

## Numerical check

```python
# Result under test: with unit Hall factors, uniform densities and weak field,
#   R_H = (p*mu_h^2 - n*mu_e^2) / (e*(p*mu_h + n*mu_e)^2),
# so R_H = 0 means p/n = (mu_e/mu_h)^2, which is 9 for a mobility ratio of 3.
# n, p: electron and hole densities; mu_e, mu_h: drift mobilities; e: charge.
# Current along x, magnetic field B along z, R_H = E_y/(j_x*B) at j_y = 0.
# Internal units are SI, or dimensionless with e = 1 where no unit is given.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

e = const.e


def carrier_tensor(density, mobility, sign, B):
    """Conductivity/e from the force balance v = sign*mobility*(E + v x B)."""
    a = sign * mobility * B
    return density * mobility * np.linalg.inv(np.array([[1.0, -a], [a, 1.0]]))


def resistivity(n, p, mu_e, mu_h, B, charge=1.0):
    total = carrier_tensor(n, mu_e, -1, B) + carrier_tensor(p, mu_h, 1, B)
    return np.linalg.inv(charge * total)


def hall_numeric(n, p, mu_e, mu_h, B, charge=1.0):
    return resistivity(n, p, mu_e, mu_h, B, charge)[1, 0] / B


def hall_formula(n, p, mu_e, mu_h, B, charge=1.0):
    cross = (mu_e * mu_h * B)**2
    top = p * mu_h**2 - n * mu_e**2 + (p - n) * cross
    return top / (charge * ((p * mu_h + n * mu_e)**2 + (p - n)**2 * cross))


# Damped motion in time relaxes to the force-balance velocity (mass = 1).
for sign, mobility in ((1, 0.8), (-1, 1.7)):
    Ex, Ey, B = 0.6, -0.3, 0.7

    def acceleration(t, v):
        return [sign * (Ex + v[1] * B) - v[0] / mobility,
                sign * (Ey - v[0] * B) - v[1] / mobility]
    run = solve_ivp(acceleration, (0, 40 * mobility), [0, 0],
                    rtol=1e-10, atol=1e-12)
    steady = sign * carrier_tensor(1, mobility, sign, B) @ [Ex, Ey]
    assert np.allclose(run.y[:, -1], steady, atol=1e-7)

# Closed Hall formula against inversion of the numerical tensor.
for case in ((1, 2.5, 3, 1, 0.4), (2, 0.3, 1.2, 0.7, 2.0), (1, 9, 3, 1, 0.1)):
    assert np.isclose(hall_numeric(*case), hall_formula(*case), rtol=1e-10)

# The zero found by root search, and the value at equal densities.
for b in (1.0, 2.0, 3.0):
    root = brentq(lambda r: hall_numeric(1, r, b, 1, 1e-4), 0.2, 30)
    assert np.isclose(root, b**2, rtol=1e-5)
    equal = hall_numeric(1, 1, b, 1, 1e-4)
    assert np.isclose(equal, -(b - 1) / (b + 1), atol=1e-6)
ratio_zero = root

# At the zero both species drift to the same side with equal particle flows.
hole_flow = carrier_tensor(9, 1, 1, 1e-4)[1, 0]
electron_flow = -carrier_tensor(1, 3, -1, 1e-4)[1, 0]
assert hole_flow < 0 and np.isclose(hole_flow, electron_flow, rtol=1e-6)
hole_share = (carrier_tensor(9, 1, 1, 1e-4)[0, 0]
              * resistivity(1, 9, 3, 1, 1e-4)[0, 0])
assert np.isclose(hole_share, 0.75, atol=1e-6)

# High field reveals p - n; at the Hall zero, weak-field voltage goes as B^3.
assert np.isclose(hall_numeric(1, 9, 3, 1, 1e3), 1 / 8, rtol=1e-4)
growth = (resistivity(1, 9, 3, 1, 0.02)[1, 0]
          / resistivity(1, 9, 3, 1, 0.01)[1, 0])
assert np.isclose(growth, 8, rtol=5e-3)

# Hall factor: electron relaxation time ~ energy^(-1/2), holes constant.
nodes, weights = np.polynomial.legendre.leggauss(240)
root_energy = 3.5 * (nodes + 1)
weights = 3.5 * weights * 2 * root_energy**4 * np.exp(-root_energy**2)
weights = weights / weights.sum()
mobility_e = 1 / root_energy
mobility_e = 3 * mobility_e / np.sum(weights * mobility_e)
electron_tensor = sum(w * carrier_tensor(1, m, -1, 1e-3)
                      for w, m in zip(weights, mobility_e))
phonon_zero = brentq(lambda r: np.linalg.inv(
    electron_tensor + carrier_tensor(r, 1, 1, 1e-3))[1, 0], 5, 20)
phonon_factor = 3 * np.pi / 8
assert np.isclose(phonon_zero, 9 * phonon_factor, rtol=2e-4)

# Mass factor of three pairs of ellipsoidal valleys, from their mass tensors.
m_long, m_trans = 0.92, 0.19
B = 1e-5
cross_B = np.array([[0, B, 0], [-B, 0, 0], [0, 0, 0]])
valleys = np.zeros((3, 3))
for axis in range(3):
    masses = np.full(3, m_trans)
    masses[axis] = m_long
    valleys += np.linalg.inv(np.diag(masses) + cross_B) / 3
valley_numeric = -np.linalg.inv(valleys)[1, 0] / B
K = m_long / m_trans
valley_factor = 3 * K * (K + 2) / (2 * K + 1)**2
assert np.isclose(valley_numeric, valley_factor, rtol=1e-6)


# Transverse accumulation; units n = mu_h = thermal voltage = E_x*B = 1.
def ambipolar(r, b):
    return (1 + r) / (1 + r / b)


def mean_field_formula(r, b, x):
    f = np.tanh(x) / x
    return (1 - f) * (r - b**2) / (r + b) + f * (r - b) / (r + 1)


def mean_field_numeric(r, b, x, cells=300):
    """Finite volumes: unit width, reflecting edges, bulk recombination."""
    h = 1 / cells
    lifetime = 1 / (4 * x**2 * ambipolar(r, b))
    size = 2 * cells - 1
    A, rhs = np.zeros((size, size)), np.zeros(size)
    for i in range(cells):
        A[i, i] += h / lifetime
    for j in range(cells - 1):
        E = cells + j
        # Hole flow r*E - r - slope leaves cell j and enters cell j+1.
        for cell, direction in ((j, 1), (j + 1, -1)):
            A[cell, E] += direction * r
            A[cell, j] += direction / h
            A[cell, j + 1] -= direction / h
            rhs[cell] += direction * r
        # Equal hole and electron flows: no net charge current.
        A[E, E] = r + b
        A[E, j + 1] = (b - 1) / h
        A[E, j] = -(b - 1) / h
        rhs[E] = r - b**2
    field = np.linalg.solve(A, rhs)[cells:]
    return h * (field.sum() + 0.5 * (field[0] + field[-1]))


for case in ((4, 3, 0.7), (9, 3, 2.0), (9, 3, 6.0), (3, 3, 0.02)):
    assert np.isclose(mean_field_numeric(*case), mean_field_formula(*case),
                      atol=1e-3)

# Worked example: warm p-type silicon, rough parameters.
acceptors = 1e14 * 1e6
mu_e, mu_h = 540e-4, 180e-4
gap, mass_e, mass_h = 1.08, 1.1, 1.0
field_x, B_use, width = 100.0, 0.5, 5e-3


def band_density(mass, T):
    return 2 * (mass * const.m_e * const.k * T
                / (2 * np.pi * const.hbar**2))**1.5


def intrinsic(T):
    return (np.sqrt(band_density(mass_e, T) * band_density(mass_h, T))
            * np.exp(-gap * e / (2 * const.k * T)))


def densities(T):
    ni = intrinsic(T)
    p = acceptors / 2 + np.sqrt(acceptors**2 / 4 + ni**2)
    return ni**2 / p, p


T_zero = brentq(lambda T: hall_numeric(*densities(T), mu_e, mu_h, 1e-3, e),
                350, 550, xtol=1e-10)
n, p = densities(T_zero)
ni = intrinsic(T_zero)
assert np.isclose(p / n, 9, rtol=1e-5)
assert np.isclose(n, acceptors / 8, rtol=1e-5)
assert np.isclose(ni, 3 * acceptors / 8, rtol=1e-5)


def hall_voltage(n, p):
    rho = resistivity(n, p, mu_e, mu_h, B_use, e)
    return field_x * width * rho[1, 0] / rho[0, 0]


R_equal = hall_numeric(ni, ni, mu_e, mu_h, 1e-3, e)
apparent = -1 / (e * R_equal)
assert np.isclose(apparent, 2 * ni, rtol=1e-5)
V_equal = hall_voltage(ni, ni)
V_holes = hall_voltage(0, acceptors)
V_zero = hall_voltage(acceptors / 8, 9 * acceptors / 8)
V_cooler = hall_voltage(*densities(T_zero - 1))
V_warmer = hall_voltage(*densities(T_zero + 1))
assert V_cooler > 0 > V_warmer

# Sizes of neglected effects.
r_e, r_h = phonon_factor * valley_factor, 0.8
thermal_voltage = const.k * T_zero / e


def edge_zero(lifetime):
    def half_width(r):
        D = mu_h * thermal_voltage * ambipolar(r, 3)
        return width / (2 * np.sqrt(D * lifetime))
    r = brentq(lambda q: mean_field_formula(q, 3, half_width(q)), 3, 9)
    x = half_width(r)
    assert abs(mean_field_numeric(r, 3, x)) < 2e-3
    return r, width / (2 * x)


short_ratio, short_L = edge_zero(1e-5)
long_ratio, long_L = edge_zero(1e-3)
occupancy = p / band_density(mass_h, T_zero)
neutral = 4 * occupancy * np.exp(0.045 / thermal_voltage)

print(f"Input: net acceptor density = {acceptors/1e6:.2e} cm^-3")
print(f"Input: electron mobility = {mu_e*1e4:.0f} cm2/Vs")
print(f"Input: hole mobility = {mu_h*1e4:.0f} cm2/Vs")
print(f"Input: gap = {gap:.2f} eV")
print(f"Input: state masses e, h = {mass_e:.1f}, {mass_h:.1f} m_e")
print(f"Input: driving field = {field_x/100:.1f} V/cm")
print(f"Input: magnetic field = {B_use:.1f} T")
print(f"Input: bar width = {width*1e3:.1f} mm")
print(f"p/n at Hall zero, mobility ratio 3 = {ratio_zero:.4f}")
print(f"Hole share of current at zero = {hole_share:.4f}")
print(f"Temperature of Hall zero = {T_zero:.1f} K")
print(f"Intrinsic density there = {ni/1e6:.3e} cm^-3")
print(f"Electron density at zero = {n/1e6:.3e} cm^-3")
print(f"Hole density at zero = {p/1e6:.3e} cm^-3")
print(f"R_H, undoped, same T = {R_equal*1e6:.3e} cm3/C")
print(f"Its one-carrier reading = {apparent/1e6:.3e} cm^-3")
print(f"Hall voltage, undoped, same T = {V_equal*1e3:.3f} mV")
print(f"Hall voltage, holes only = {V_holes*1e3:.3f} mV")
print(f"Hall voltage left at p=9n, 0.5 T = {V_zero*1e6:.2f} uV")
print(f"Hall voltage 1 K cooler = {V_cooler*1e3:.3f} mV")
print(f"Hall voltage 1 K warmer = {V_warmer*1e3:.3f} mV")
print(f"mu_e*B at 0.5 T = {mu_e*B_use:.4f} (no unit)")
print(f"Field where mu_h*B = 1: {1/mu_h:.1f} T")
print(f"High-field R_H limit = {1e6/(e*acceptors):.3e} cm3/C")
print(f"Voltage growth at Hall zero when B doubles = {growth:.3f} times")
print(f"Acoustic-phonon Hall factor = {phonon_factor:.4f}")
print(f"p/n at zero, phonon electrons only = {phonon_zero:.3f}")
print(f"Input: valley masses = {m_long:.2f}, {m_trans:.2f} m_e")
print(f"Valley mass factor = {valley_factor:.4f}")
print(f"Electron Hall factor, product = {r_e:.3f}")
print(f"Input: rough hole Hall factor = {r_h:.1f}")
print(f"p/n at zero with both factors = {9*r_e/r_h:.2f}")
print(f"p/n at zero, mobility ratio 2.7 = {2.7**2:.2f}")
print(f"p/n at zero, mobility ratio 3.3 = {3.3**2:.2f}")
print(f"Diffusion length, lifetime 10 us = {short_L*1e3:.3f} mm")
print(f"p/n at zero mean transverse field, lifetime 10 us = {short_ratio:.2f}")
print(f"Diffusion length, lifetime 1 ms = {long_L*1e3:.3f} mm")
print(f"p/n at zero mean transverse field, lifetime 1 ms = {long_ratio:.2f}")
print(f"Degeneracy measure p/N_v = {occupancy:.1e}")
print(f"Neutral acceptors (45 meV deep) = {neutral:.1e} of all")
print("ALL CHECKS PASSED")
```

Printed output:

```
Input: net acceptor density = 1.00e+14 cm^-3
Input: electron mobility = 540 cm2/Vs
Input: hole mobility = 180 cm2/Vs
Input: gap = 1.08 eV
Input: state masses e, h = 1.1, 1.0 m_e
Input: driving field = 1.0 V/cm
Input: magnetic field = 0.5 T
Input: bar width = 5.0 mm
p/n at Hall zero, mobility ratio 3 = 9.0000
Hole share of current at zero = 0.7500
Temperature of Hall zero = 445.1 K
Intrinsic density there = 3.750e+13 cm^-3
Electron density at zero = 1.250e+13 cm^-3
Hole density at zero = 1.125e+14 cm^-3
R_H, undoped, same T = -8.322e+04 cm3/C
Its one-carrier reading = 7.500e+13 cm^-3
Hall voltage, undoped, same T = -8.998 mV
Hall voltage, holes only = 4.500 mV
Hall voltage left at p=9n, 0.5 T = 2.19 uV
Hall voltage 1 K cooler = 0.190 mV
Hall voltage 1 K warmer = -0.188 mV
mu_e*B at 0.5 T = 0.0270 (no unit)
Field where mu_h*B = 1: 55.6 T
High-field R_H limit = 6.242e+04 cm3/C
Voltage growth at Hall zero when B doubles = 7.990 times
Acoustic-phonon Hall factor = 1.1781
p/n at zero, phonon electrons only = 10.603
Input: valley masses = 0.92, 0.19 m_e
Valley mass factor = 0.8707
Electron Hall factor, product = 1.026
Input: rough hole Hall factor = 0.8
p/n at zero with both factors = 11.54
p/n at zero, mobility ratio 2.7 = 7.29
p/n at zero, mobility ratio 3.3 = 10.89
Diffusion length, lifetime 10 us = 0.131 mm
p/n at zero mean transverse field, lifetime 10 us = 8.62
Diffusion length, lifetime 1 ms = 1.263 mm
p/n at zero mean transverse field, lifetime 1 ms = 5.69
Degeneracy measure p/N_v = 2.5e-06
Neutral acceptors (45 meV deep) = 3.2e-05 of all
ALL CHECKS PASSED
```
